# Weyl points and quantized transconductance in a four-terminal Josephson junction: a numerical check

```python
"""
Result under test: a four-terminal Josephson junction (two dots L and R, four
singlet superconducting leads) has Weyl points in the space of its three phases
when eL*eR < t^2 < eL*eR + 4 G^2 min(eL/eR, eR/eL), and in a gapped plane of
fixed phi3 the averaged currents tend, at zero temperature and small voltages, to
    I1 = -(4e^2/h) C V2,    I2 = +(4e^2/h) C V1,
with C the Chern number of the ground state over (phi1, phi2).
Symbols: G = coupling of each lead (its zero-energy pairing amplitude),
eL, eR = dot levels, t = hopping between dots, phi0 = 0 is the reference phase.
Leads 0 and 1 feed dot R; leads 2 and 3 feed dot L.
Berry connection A = i<0|d0>.  Energies in micro-eV, time in hbar/micro-eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

GAMMA, EPS_L, EPS_R, HOP = 50.0, 50.0, 25.0, 60.0
DELTA = 200.0                 # rough gap of aluminium
PLANE = np.radians(110.0)     # fixed phase phi3 of the example
TEMPERATURE = 0.020           # K, rough dilution-refrigerator value
VOLT1, VOLT2 = 0.2, 0.3       # micro-volt
G_FACTOR = 10.0               # rough effective value for the Andreev levels of InAs dots
BARE_CHARGING = 1000.0        # rough size for a small unscreened InAs dot
rng = np.random.default_rng(4)


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def bdg(phi, hop=HOP, cross=0.0):
    """Spin-reduced BdG matrix, basis (L el, R el, L hole, R hole).
    cross = relative amplitude with which lead 1 also touches dot L."""
    z = np.exp(1j * np.asarray(phi, float))
    ham = np.zeros(z.shape[:-1] + (4, 4), complex)
    normal = np.array([[EPS_L, hop], [hop, EPS_R]])
    ham[..., :2, :2] = normal
    ham[..., 2:, 2:] = -normal
    pair = np.zeros(z.shape[:-1] + (2, 2), complex)
    pair[..., 0, 0] = GAMMA * (z[..., 1] + z[..., 2] + cross**2 * z[..., 0])
    pair[..., 1, 1] = GAMMA * (1 + z[..., 0])
    pair[..., 0, 1] = pair[..., 1, 0] = cross * GAMMA * z[..., 0]
    ham[..., :2, 2:] = pair
    ham[..., 2:, :2] = dagger(pair)
    return ham


def lowest_level(phi, **kw):
    return np.linalg.eigvalsh(bdg(phi, **kw))[..., 2]


def plane_grid(n, phi3):
    a = 2 * np.pi * np.arange(n) / n
    p1, p2 = np.meshgrid(a, a, indexing="ij")
    return np.stack([p1, p2, np.full_like(p1, phi3)], axis=-1)


def chern(occ):
    """Chern number from link determinants of the occupied states."""
    right, up = np.roll(occ, -1, axis=0), np.roll(occ, -1, axis=1)
    u1 = np.linalg.det(dagger(occ) @ right)
    u2 = np.linalg.det(dagger(occ) @ up)
    u1, u2 = u1 / abs(u1), u2 / abs(u2)
    loop = u1 * np.roll(u2, -1, axis=0) * np.conj(np.roll(u1, -1, axis=1) * u2)
    return int(round(-np.angle(loop).sum() / (2 * np.pi)))


def chern_dots(phi3, n=48, hop=HOP):
    vec = np.linalg.eigh(bdg(plane_grid(n, phi3), hop=hop))[1]
    return chern(vec[..., :2])


def wrap(phi):
    return (np.asarray(phi) + np.pi) % (2 * np.pi) - np.pi


def distance(a, b):
    return np.max(np.abs(wrap(np.asarray(a) - np.asarray(b))))


def node_angles(hop):
    r_right = np.sqrt(hop**2 * EPS_R / EPS_L - EPS_R**2)
    r_left = r_right * EPS_L / EPS_R
    return (r_right, r_left, 2 * np.arccos(r_right / (2 * GAMMA)),
            2 * np.arccos(r_left / (2 * GAMMA)))


# ---- Weyl points: closed formula against a blind numerical search ----
R_RIGHT, R_LEFT, BETA1, BETA2 = node_angles(HOP)
nodes = []
for s1 in (1, -1):
    for s2 in (1, -1):
        centre = np.pi + s1 * BETA1 / 2
        nodes.append(wrap([s1 * BETA1, centre + s2 * BETA2 / 2,
                           centre - s2 * BETA2 / 2]))
found = []
for start in rng.uniform(-np.pi, np.pi, (150, 3)):
    res = minimize(lambda p: lowest_level(p)**2, start, method="Nelder-Mead",
                   options=dict(xatol=1e-8, fatol=1e-14, maxiter=600))
    if res.fun < 1e-8 and all(distance(res.x, f) > 1e-3 for f in found):
        found.append(wrap(res.x))
assert len(found) == 4
assert all(min(distance(f, p) for p in nodes) < 1e-4 for f in found)
assert all(min(distance(f, p) for f in found) < 1e-4 for p in nodes)

# ---- particle-hole symmetry that forbids an identity term ----
phi_test = rng.uniform(-np.pi, np.pi, 3)
tau_y = np.kron(np.array([[0, -1j], [1j, 0]]), np.eye(2))
h_test = bdg(phi_test, cross=0.3)
assert np.allclose(tau_y @ h_test.conj() @ tau_y, -h_test)


# ---- local cone and topological charge of every node ----
def n_vector(phi):
    d_left = GAMMA * (np.exp(1j * phi[1]) + np.exp(1j * phi[2]))
    d_right = GAMMA * (1 + np.exp(1j * phi[0]))
    b2 = abs(d_right)**2 + EPS_R**2
    d = d_left + HOP**2 * d_right / b2
    return np.array([d.real, -d.imag, EPS_L - HOP**2 * EPS_R / b2])


cone_factor = 1 + HOP**2 / (R_RIGHT**2 + EPS_R**2)
charges = []
for node in nodes:
    step = 1e-5
    jac = np.array([(n_vector(node + step * e) - n_vector(node - step * e))
                    / (2 * step) for e in np.eye(3)]).T
    for _ in range(4):
        u = rng.normal(size=3)
        u /= np.linalg.norm(u)
        slope = lowest_level(node + 1e-5 * u) / 1e-5
        assert abs(slope / (np.linalg.norm(jac @ u) / cone_factor) - 1) < 2e-3
    charge = int(np.sign(np.linalg.det(jac)))
    jump = chern_dots(node[2] + 0.2) - chern_dots(node[2] - 0.2)
    assert jump == charge
    charges.append(charge)
assert sum(charges) == 0

# ---- nodes survive a perturbation of the wiring ----
moved = []
for node in nodes:
    res = minimize(lambda p: lowest_level(p, cross=0.1)**2, node,
                   method="Nelder-Mead",
                   options=dict(xatol=1e-8, fatol=1e-14, maxiter=800))
    assert res.fun < 1e-8
    moved.append(res.x)
assert all(distance(moved[i], moved[j]) > 0.1
           for i in range(4) for j in range(i))
node_shift = max(distance(a, b) for a, b in zip(moved, nodes))

# ---- existence window in the hopping ----
hop_min = np.sqrt(EPS_L * EPS_R)
hop_max = np.sqrt(EPS_L * EPS_R
                  + 4 * GAMMA**2 * min(EPS_L / EPS_R, EPS_R / EPS_L))
axis = 2 * np.pi * np.arange(24) / 24
cube = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), axis=-1)
outside_gap = {}
for hop in (30.0, 90.0):
    assert not hop_min < hop < hop_max
    outside_gap[hop] = lowest_level(cube, hop=hop).min()
    assert outside_gap[hop] > 1.0
    assert all(chern_dots(p, 24, hop) == 0 for p in axis)
for hop in (40.0, 70.0):
    assert hop_min < hop < hop_max
    assert abs(chern_dots(np.pi - node_angles(hop)[2] / 2, 48, hop)) == 1

# ---- Chern numbers of the example ----
C = chern_dots(PLANE)
assert abs(C) == 1 and chern_dots(PLANE, 24) == C
assert chern_dots(-PLANE) == -C
profile = {deg: chern_dots(np.radians(deg)) for deg in (-110, 30, 110, 170)}
gap_dots = lowest_level(plane_grid(96, PLANE)).min()

# ---- many-body Fock space: modes L-up, R-up, L-down, R-down ----
lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
ops = []
for k in range(4):
    m = np.eye(1)
    for j in range(4):
        m = np.kron(m, sign if j < k else lower if j == k else np.eye(2))
    ops.append(m)
number = [o.T @ o for o in ops]
PAIR_L, PAIR_R = ops[0].T @ ops[2].T, ops[1].T @ ops[3].T
total = np.diag(sum(number)).round().astype(int)
spin_z = np.diag(number[0] + number[1] - number[2] - number[3]).round()
SINGLET = np.where((total % 2 == 0) & (spin_z == 0))[0]
ODD = np.where(total % 2 == 1)[0]


def many_body(phi, coulomb=0.0, spin_orbit=0.0):
    z = np.exp(1j * np.asarray(phi, float))[..., None, None]
    up = HOP * np.exp(1j * spin_orbit) * ops[0].T @ ops[1]
    down = HOP * np.exp(-1j * spin_orbit) * ops[2].T @ ops[3]
    fixed = (EPS_L * (number[0] + number[2]) + EPS_R * (number[1] + number[3])
             + up + dagger(up) + down + dagger(down))
    for a, b in ((0, 2), (1, 3)):
        q = number[a] + number[b] - np.eye(16)
        fixed = fixed + 0.5 * coulomb * q @ q
    pair = GAMMA * ((z[..., 1, :, :] + z[..., 2, :, :]) * PAIR_L
                    + (1 + z[..., 0, :, :]) * PAIR_R)
    return fixed + pair + dagger(pair)


def sector(ham, idx):
    return ham[..., idx[:, None], idx]


levels = np.linalg.eigvalsh(bdg(phi_test))
fock = np.linalg.eigvalsh(many_body(phi_test))
assert abs(fock[0] - (EPS_L + EPS_R + levels[:2].sum())) < 1e-9
grid24 = plane_grid(24, PLANE)
vec = np.linalg.eigh(sector(many_body(grid24), SINGLET))[1]
chern_fock = chern(vec[..., :1])
assert chern_fock == C
soc_change = np.max(abs(np.linalg.eigvalsh(
    many_body(phi_test, spin_orbit=0.7)) - fock))
assert soc_change < 1e-9

coulomb_ok = 0.0
grid20 = plane_grid(20, PLANE)
for coulomb in np.arange(0.0, 121.0, 2.0):
    ham = many_body(grid20, coulomb=coulomb)
    e_even, v_even = np.linalg.eigh(sector(ham, SINGLET))
    e_odd = np.linalg.eigvalsh(sector(ham, ODD))
    if chern(v_even[..., :1]) != C or (e_odd[..., 0] - e_even[..., 0]).min() <= 0:
        break
    coulomb_ok = coulomb


# ---- finite gap: leads written out as discrete superconducting levels ----
def with_leads(phi, delta):
    """Full BdG matrix and its dot-lead tunnelling part."""
    phi = np.asarray(phi, float)
    x = np.arange(-4, 5)
    xi, v2 = delta * np.sinh(x), delta * np.cosh(x)
    v = np.sqrt(v2 * GAMMA / np.sum(v2 * delta / (xi**2 + delta**2)))
    nlev, size = len(x), 2 + 4 * len(x)
    normal = np.diag(np.concatenate([[EPS_L, EPS_R], np.tile(xi, 4)]))
    normal[0, 1] = normal[1, 0] = HOP
    tunnel = np.zeros((size, size))
    for lead, dot in enumerate((1, 1, 0, 0)):
        block = slice(2 + lead * nlev, 2 + (lead + 1) * nlev)
        tunnel[dot, block] = v
        tunnel[block, dot] = v
    ham = np.zeros(phi.shape[:-1] + (2 * size, 2 * size), complex)
    ham[..., :size, :size] = normal + tunnel
    ham[..., size:, size:] = -(normal + tunnel)
    for lead in range(4):
        phase = np.exp(1j * phi[..., lead - 1]) if lead else 1.0
        for i in range(2 + lead * nlev, 2 + (lead + 1) * nlev):
            ham[..., i, size + i] = delta * phase
            ham[..., size + i, i] = delta * np.conj(phase)
    return ham, np.kron(np.diag([1., -1.]), tunnel), nlev, size


node_energy = max(np.min(abs(np.linalg.eigvalsh(with_leads(p, d)[0])))
                  for p in nodes for d in (60.0, DELTA))
assert node_energy < 1e-6
ham, tunnel, nlev, size = with_leads(grid24, DELTA)
energy, vec = np.linalg.eigh(ham)
del ham
occ, emp = vec[..., :size], vec[..., size:]
chern_leads = chern(occ)
assert chern_leads == C
gap_leads = np.min(abs(energy))
shrink = 1 / (1 + 2 * GAMMA / DELTA)
gap_same_grid = lowest_level(grid24).min()
assert abs(gap_leads / (gap_same_grid * shrink) - 1) < 0.05
currents = []
for lead in (1, 2):
    q = np.zeros(2 * size)
    q[2 + lead * nlev:2 + (lead + 1) * nlev] = 0.5
    q[size:] = -q[:size]
    currents.append(-1j * (q[:, None] - q[None, :]) * tunnel)
j1 = dagger(occ) @ currents[0] @ emp
j2 = dagger(emp) @ currents[1] @ occ
spacing = energy[..., :size, None] - energy[..., None, size:]
curvature = -2 * np.imag(np.sum(j1 * np.swapaxes(j2, -1, -2) / spacing**2,
                                axis=(-1, -2)))
chern_tunnel = 2 * np.pi * curvature.mean()
assert abs(chern_tunnel - C) < 0.02
del vec, occ, emp, j1, j2

# ---- temperature: populations of the Andreev levels ----
KT = const.k * TEMPERATURE / const.e * 1e6
grid48 = plane_grid(48, PLANE)
energy, vec = np.linalg.eigh(bdg(grid48))
slopes = []
for k, (i, j) in enumerate(((1, 3), (0, 2))):
    d = np.zeros(energy.shape + (4,), complex)
    d[..., i, j] = 1j * GAMMA * np.exp(1j * grid48[..., k])
    d = d + dagger(d)
    slopes.append(dagger(vec) @ d @ vec)
den = (energy[..., :, None] - energy[..., None, :])**2
den[..., np.arange(4), np.arange(4)] = np.inf
cross_term = np.imag(slopes[0] * np.swapaxes(slopes[1], -1, -2)) / den


def thermal_chern(kt):
    f = 0.5 * (1 - np.tanh(energy * shrink / (2 * kt)))
    df = f[..., :, None] - f[..., None, :]
    return -2 * np.pi * np.mean(np.sum(df * cross_term, axis=(-1, -2)))


assert abs(thermal_chern(1e-3) - C) < 0.01
chern_warm = thermal_chern(KT)


# ---- time-dependent Schroedinger equation with two dc voltages ----
def driven_response(v1, v2, n_start=32, dt_goal=0.002, n_ramp=1000):
    """Average of dH/dphi1 and dH/dphi2 over one turn of phi2 and over the
    starting value of phi1, after a smooth switching-on of the voltages."""
    w1, w2 = 2 * v1, 2 * v2
    period = 2 * np.pi / w2
    n_steps = int(np.ceil(period / dt_goal))
    dt = period / n_steps
    ramp = n_ramp * dt
    start = 2 * np.pi * np.arange(n_start) / n_start

    def advance(time):
        if time < ramp:
            return time / 2 - ramp / (2 * np.pi) * np.sin(np.pi * time / ramp)
        return time - ramp / 2

    m1 = GAMMA * sector(PAIR_R, SINGLET)
    m2 = GAMMA * sector(PAIR_L, SINGLET)
    # phi1 = pi and phi2 = phi3 + pi switch off the pairing on both dots
    fixed = sector(many_body([np.pi, PLANE + np.pi, PLANE]), SINGLET)
    fixed = fixed + m1 + m1.T + np.exp(1j * PLANE) * m2
    fixed = fixed + np.exp(-1j * PLANE) * m2.T
    phi0 = np.stack([start, 0 * start, 0 * start + PLANE], axis=-1)
    psi = np.linalg.eigh(sector(many_body(phi0), SINGLET))[1][..., :1]
    sums = np.zeros(2)
    for k in range(n_ramp + n_steps):
        if k >= n_ramp:
            a = advance(k * dt)
            bra = psi.conj()
            e1 = np.sum(bra * (m1 @ psi), axis=(1, 2))
            e2 = np.sum(bra * (m2 @ psi), axis=(1, 2))
            sums[0] += np.mean(2 * np.real(1j * np.exp(1j * (start + w1 * a)) * e1))
            sums[1] += np.mean(2 * np.real(1j * np.exp(1j * w2 * a) * e2))
        a = advance((k + 0.5) * dt)
        z1 = np.exp(1j * (start + w1 * a))[:, None, None]
        z2 = np.exp(1j * w2 * a)
        h = fixed + z1 * m1 + z1.conj() * m1.T + z2 * m2 + np.conj(z2) * m2.T
        term = psi
        for order in range(1, 9):
            term = (-1j * dt / order) * (h @ term)
            psi = psi + term
    assert np.max(abs(np.sum(abs(psi)**2, axis=(1, 2)) - 1)) < 1e-4
    return sums / n_steps, w1, w2


response, w1, w2 = driven_response(VOLT1, VOLT2)
ratio1 = 2 * np.pi * response[0] / w2     # I1 / (V2 4e^2/h)
ratio2 = 2 * np.pi * response[1] / w1     # I2 / (V1 4e^2/h)
assert abs(ratio1 + C) < 0.03
assert abs(ratio2 - C) < 0.05
fast, w1f, w2f = driven_response(10 * VOLT1, 10 * VOLT2)
ratio1_fast = 2 * np.pi * fast[0] / w2f

quantum = 4 * const.e**2 / const.h
to_pA = 2 * const.e * (const.e * 1e-6) / const.hbar * 1e12
mu_b = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6
field = 2 * gap_leads / (G_FACTOR * mu_b) * 1e3

print(f"coupling Gamma of each lead: {GAMMA:.0f} micro-eV")
print(f"levels eps_L, eps_R: {EPS_L:.0f}, {EPS_R:.0f} micro-eV")
print(f"hopping t: {HOP:.0f} micro-eV")
print(f"lead gap Delta (rough, Al): {DELTA:.0f} micro-eV")
print(f"hopping window for Weyl points: {hop_min:.2f} to {hop_max:.2f} micro-eV")
for hop, value in outside_gap.items():
    print(f"smallest level on 24^3 grid, t={hop:.0f}: {value:.2f} micro-eV")
print(f"|D_R|, |D_L| at nodes: {R_RIGHT:.2f}, {R_LEFT:.2f} micro-eV")
print(f"beta1, beta2: {np.degrees(BETA1):.2f}, {np.degrees(BETA2):.2f} deg")
print(f"cone reduction factor: {cone_factor:.3f}")
for node, charge in zip(nodes, charges):
    a, b, c = np.degrees(node)
    print(f"node phi1,phi2,phi3: {a:.2f}, {b:.2f}, {c:.2f} deg; charge {charge:+d}")
print(f"nodes found by blind search: {len(found)}")
print(f"largest node shift, 10% cross-wiring: {np.degrees(node_shift):.2f} deg")
for deg, value in profile.items():
    print(f"Chern number C12 at phi3 = {deg} deg: {value:+d}")
print(f"Chern number from Fock space, 110 deg: {chern_fock:+d}")
print(f"Chern number with explicit leads, 110 deg: {chern_leads:+d}")
print(f"same from tunnelling currents: {chern_tunnel:+.5f}")
print(f"largest node energy with leads: {node_energy:.1e} micro-eV")
print(f"lowest grid level in plane, dots only: {gap_dots:.3f} micro-eV")
print(f"lowest coarse-grid level in plane, with leads: {gap_leads:.3f} micro-eV")
print(f"low-energy factor 1/(1+2Gamma/Delta): {shrink:.4f}")
print(f"voltages V1, V2: {VOLT1:.1f}, {VOLT2:.1f} micro-V")
print(f"driven I1/(V2 4e^2/h): {ratio1:+.4f}")
print(f"driven I2/(V1 4e^2/h): {ratio2:+.4f}")
print(f"driven average I1: {response[0] * to_pA:+.2f} pA")
print(f"driven average I2: {response[1] * to_pA:+.2f} pA")
print(f"4e^2/h: {quantum * 1e6:.3f} micro-S")
print(f"transconductance I1/V2 = -C 4e^2/h: {-C * quantum * 1e6:+.3f} micro-S")
print(f"2eV2 / (2 x lowest coarse-grid level with leads): {VOLT2 / gap_leads:.4f}")
print(f"I1/(V2 4e^2/h) at ten times the voltages, first turn after this ramp: {ratio1_fast:+.4f}")
print(f"temperature: {TEMPERATURE * 1e3:.0f} mK; kT: {KT:.3f} micro-eV")
print(f"thermally averaged C12: {chern_warm:+.4f}")
print(f"Zeeman field closing the coarse-grid gap if the leads stay superconducting (level g=10, rough): {field:.1f} mT")
print(f"largest tested Coulomb U that keeps C12 and an even-parity ground state: {coulomb_ok:.0f} micro-eV")
print(f"bare charging energy (rough): {BARE_CHARGING:.0f} micro-eV")
print(f"level change by spin-orbit hopping: {soc_change:.1e} micro-eV")
print("all assertions hold")
```

Running it gives:

```
coupling Gamma of each lead: 50 micro-eV
levels eps_L, eps_R: 50, 25 micro-eV
hopping t: 60 micro-eV
lead gap Delta (rough, Al): 200 micro-eV
hopping window for Weyl points: 35.36 to 79.06 micro-eV
smallest level on 24^3 grid, t=30: 5.00 micro-eV
smallest level on 24^3 grid, t=90: 5.47 micro-eV
|D_R|, |D_L| at nodes: 34.28, 68.56 micro-eV
beta1, beta2: 139.91, 93.44 deg
cone reduction factor: 3.000
node phi1,phi2,phi3: 139.91, -63.33, -156.77 deg; charge -1
node phi1,phi2,phi3: 139.91, -156.77, -63.33 deg; charge +1
node phi1,phi2,phi3: -139.91, 156.77, 63.33 deg; charge +1
node phi1,phi2,phi3: -139.91, 63.33, 156.77 deg; charge -1
nodes found by blind search: 4
largest node shift, 10% cross-wiring: 9.93 deg
Chern number C12 at phi3 = -110 deg: -1
Chern number C12 at phi3 = 30 deg: +0
Chern number C12 at phi3 = 110 deg: +1
Chern number C12 at phi3 = 170 deg: +0
Chern number from Fock space, 110 deg: +1
Chern number with explicit leads, 110 deg: +1
same from tunnelling currents: +1.00236
largest node energy with leads: 5.9e-13 micro-eV
lowest grid level in plane, dots only: 8.114 micro-eV
lowest coarse-grid level in plane, with leads: 5.637 micro-eV
low-energy factor 1/(1+2Gamma/Delta): 0.6667
voltages V1, V2: 0.2, 0.3 micro-V
driven I1/(V2 4e^2/h): -1.0000
driven I2/(V1 4e^2/h): +1.0000
driven average I1: -46.49 pA
driven average I2: +30.99 pA
4e^2/h: 154.962 micro-S
transconductance I1/V2 = -C 4e^2/h: -154.962 micro-S
2eV2 / (2 x lowest coarse-grid level with leads): 0.0532
I1/(V2 4e^2/h) at ten times the voltages, first turn after this ramp: -0.4213
temperature: 20 mK; kT: 1.723 micro-eV
thermally averaged C12: +0.9877
Zeeman field closing the coarse-grid gap if the leads stay superconducting (level g=10, rough): 19.5 mT
largest tested Coulomb U that keeps C12 and an even-parity ground state: 20 micro-eV
bare charging energy (rough): 1000 micro-eV
level change by spin-orbit hopping: 1.7e-13 micro-eV
all assertions hold
```
